# Exchange fraction and polaron formation in a one-dimensional chain model: test program

```python
# Adiabatic Holstein ring (L sites), one carrier, model hybrid with exchange fraction alpha.
# E = N<psi|h|psi> - g u.n + K u.u/2 + U(1-alpha) n.n/2 + p.p/(2S) - p.n,  n = N psi^2
# h: hopping -t; u: lattice displacement; p: electronic polarization; S = U(1-1/eps).
# Tested: frozen-lattice curvature has the sign of C = U(alpha0-alpha), alpha0 = 1/eps;
# relaxed energy is T - Lam*P with Lam = Ep - C/2, Ep = g^2/2K, P = sum psi^4;
# P never falls as alpha rises (1/L while the state is uniform); alpha_c(L) = alpha0 - 2Ep/U + (2Lt/U) sin^2(pi/L). Units: eV, Angstrom.
import numpy as np
from scipy.optimize import minimize, brentq
from scipy import constants as sc

t, g, K, U, eps, L0 = 0.5, 2.0, 5.0, 4.0, 4.0, 20
S, a0, Ep = U*(1-1/eps), 1/eps, g*g/(2*K)
Cc = lambda a: U*(a0-a)
Lam = lambda a: Ep - Cc(a)/2
Lamc = lambda L: L*t*np.sin(np.pi/L)**2
alphac = lambda L: a0 - 2*Ep/U + 2*Lamc(L)/U
rng = np.random.default_rng(1)

def ring(L):
    I = np.eye(L)
    return -t*(np.roll(I, 1, 0) + np.roll(I, -1, 0))

def bump(L, w, c=0.0):
    d = (np.arange(L) - c + L/2) % L - L/2
    f = np.exp(-d*d/(2*w*w)) + 1e-3
    return f/np.linalg.norm(f)

def full(x, h, a, N, ufix):
    # unreduced functional and gradient; the penalty only fixes the norm of phi
    L = len(h); phi, p = x[:L], x[L:2*L]
    u = x[2*L:] if ufix is None else ufix
    r = phi@phi; psi = phi/np.sqrt(r); n = N*psi**2; hp = h@psi
    E = N*psi@hp - g*u@n + K*u@u/2 + U*(1-a)*n@n/2 + p@p/(2*S) - p@n + (r-1)**2
    Hp = hp + (-g*u + U*(1-a)*n - p)*psi
    gr = [2*N*(Hp - (psi@Hp)*psi)/np.sqrt(r) + 4*(r-1)*phi, p/S - n]
    if ufix is None:
        gr.append(K*u - g*n)
    return E, np.concatenate(gr)

def full_min(L, a, N=1.0, ufix=None, widths=(0.7, 2.0, 4.0), c=0.3):
    h, best = ring(L), None
    for w in widths:
        f = bump(L, w, c)*(1 + 0.05*rng.standard_normal(L)); f /= np.linalg.norm(f)
        x = [f, S*N*f*f] + ([g*N*f*f/K] if ufix is None else [])
        r = minimize(full, np.concatenate(x), args=(h, a, N, ufix), jac=True,
                     method='BFGS', options={'gtol': 1e-10, 'maxiter': 3000})
        if best is None or r.fun < best.fun:
            best = r
    psi = best.x[:L]/np.linalg.norm(best.x[:L])
    return best.fun, np.sum(psi**4), best.x

def red_min(h, c, N=1.0, widths=(0.7, 3.0)):
    # reduced functional N<h> + c N^2 P/2 on reflection-symmetric orbitals, Newton-polished
    L = len(h); B = np.zeros((L, L//2+1))
    for j in range(L//2+1):
        B[j, j] = B[-j % L, j] = 1.0
    B /= np.linalg.norm(B, axis=0)
    def f(y):
        s = np.linalg.norm(y); ps = B@y/s; Hp = h@ps + c*N*ps**3
        return (ps@h@ps + c*N*np.sum(ps**4)/2 + (s*s-1)**2,
                2*B.T@(Hp - (ps@Hp)*ps)/s + 4*(s*s-1)*y)
    r = min((minimize(f, B.T@bump(L, w), jac=True, method='BFGS',
             options={'gtol': 1e-11}) for w in widths), key=lambda q: q.fun)
    y = r.x/np.linalg.norm(r.x); ps = B@y; mu = ps@h@ps + c*N*np.sum(ps**4)
    for _ in range(40):
        ps = B@y
        F = np.append(B.T@(h@ps + c*N*ps**3 - mu*ps), (1 - y@y)/2)
        if np.abs(F).max() < 1e-14:
            break
        J = np.zeros((len(y)+1, len(y)+1))
        J[:-1, :-1] = B.T@(h + np.diag(3*c*N*ps**2 - mu))@B
        J[:-1, -1] = J[-1, :-1] = -y
        d = np.linalg.solve(J, -F); y = y + d[:-1]; mu += d[-1]
    assert np.abs(F).max() < 1e-11
    P = np.sum(ps**4)
    return N*ps@h@ps + c*N*N*P/2, P, ps

h0 = ring(L0)
x, d = rng.random(3*L0), rng.standard_normal(3*L0)
fd = (full(x+1e-5*d, h0, .3, .7, None)[0] - full(x-1e-5*d, h0, .3, .7, None)[0])/2e-5
assert abs(fd - full(x, h0, .3, .7, None)[1]@d) < 1e-5*max(1, abs(fd))
print(f"inputs: t={t} eV, g={g} eV/A, K={K} eV/A^2, U={U} eV, eps={eps}, L={L0}")
print(f"S={S:.3f} eV, Ep={Ep:.3f} eV, alpha0={a0:.3f}, alpha_c(inf)={a0-2*Ep/U:.3f}")

# dimer with quantum polarization modes: exact versus product state
dl, nb = 0.2, 9
hd = np.array([[-dl, -t], [-t, 0.0]]); wd, vd = np.linalg.eigh(hd)
b = np.diag(np.sqrt(np.arange(1, nb)), 1); I = np.eye(nb); err = {}
for om in (200.0, 400.0):
    lam = np.sqrt(S/2*om)
    H = (np.kron(hd, np.eye(nb*nb))
         + om*np.kron(np.eye(2), np.kron(b.T@b, I) + np.kron(I, b.T@b))
         - lam*np.kron(np.diag([1., 0]), np.kron(b+b.T, I))
         - lam*np.kron(np.diag([0, 1.]), np.kron(I, b+b.T)))
    w, v = np.linalg.eigh(H); err[om] = w[0] + S/2 - wd[0]; n1 = np.sum(v[:nb*nb, 0]**2)
Tabs = 2*t*abs(vd[0, 0]*vd[1, 0])
assert abs(err[400.]/(Tabs*S/2/400) - 1) < 0.03 and abs(err[200.]/err[400.] - 2) < 0.05
th = np.linspace(0, np.pi/2, 200001); c2 = np.cos(th)**2
n1mf = c2[np.argmin(-dl*c2 - t*np.sin(2*th) - S/2*(c2**2 + (1-c2)**2))]
assert abs(n1 - vd[0, 0]**2) < 1e-3 and n1mf - n1 > 0.3
print(f"dimer bias={dl} eV: n1 bare={vd[0,0]**2:.4f}, exact(omega=400 eV)={n1:.4f}, product={n1mf:.4f}")
print(f"dimer E+S/2-e0: {err[200.]:.5f} eV (omega=200 eV), {err[400.]:.5f} eV (omega=400 eV)")

# relaxed polaron: unreduced versus reduced functional
alist = (0.0, 0.1, 0.25, 0.5, 1.0)
print("relaxed: alpha, C/eV, Lam/eV, P, 1/P/sites, u_max/A, E-E_uniform/eV")
for a in alist:
    E, P, ps = red_min(h0, -2*Lam(a)); Ef, Pf, xf = full_min(L0, a)
    assert abs(E - Ef) < 1e-6 and abs(P - Pf) < 1e-4
    nf = xf[:L0]**2/(xf[:L0]@xf[:L0])
    assert np.abs(xf[2*L0:] - g*nf/K).max() < 1e-6
    print(f"  {a:.2f} {Cc(a):+.2f} {Lam(a):+.2f} {Pf:.4f} {1/Pf:.2f} "
          f"{xf[2*L0:].max():.4f} {E+2*t+Lam(a)/L0:+.5f}")
Pg = np.array([red_min(h0, -2*Lam(a))[1] for a in np.linspace(0, 1, 41)])
assert np.all(np.diff(Pg) > -1e-9) and Pg[9] < Pg[10] - 1e-3 and Pg[11] > Pg[10] + 1e-3
E0, P0, psi0 = red_min(h0, -2*Ep)
sl = (full_min(L0, a0+1e-3)[0] - full_min(L0, a0-1e-3)[0])/2e-3
assert abs(sl + U*P0/2) < 1e-4
print(f"alpha0: dE/dalpha={sl:.5f} eV, -U P/2={-U*P0/2:.5f} eV")
gain = E0 + 2*t + Ep/L0
print(f"alpha0: E+2t={E0+2*t:.5f} eV, continuum={-Ep**2/(12*t):.5f} eV, kappa={Ep/(2*t):.3f}")
print(f"alpha0: E-E_uniform={gain:.5f} eV = {gain*sc.e*sc.N_A/1e3:.3f} kJ/mol")

# frozen lattice at the exact polaron geometry
u0 = g*psi0**2/K; hu = h0 - np.diag(g*u0); Elat = K*u0@u0/2
EN = lambda a, N, u: full_min(L0, a, N, u, (2.0,), 0.0)[0] if N > 0 else K*u@u/2
def nonkoop(a):
    E, P, ps = red_min(hu, Cc(a))
    e = np.linalg.eigvalsh(hu + np.diag(Cc(a)*ps**2))[0]
    return EN(a, 1.0, u0) - Elat - e, P, e
print("frozen: alpha, E''(N=0.5)/eV, E(0.5)-chord/eV, eps0(1)/eV, P, nonKoopmans/eV")
for a in alist:
    En = np.array([EN(a, N, u0) for N in np.linspace(0, 1, 11)]); d2 = np.diff(En, 2)
    if a < a0: assert np.all(d2 > 1e-6)
    elif a > a0: assert np.all(d2 < -1e-6)
    else: assert np.abs(d2).max() < 1e-10
    C, N, s = Cc(a), 0.5, 0.005
    ps = red_min(hu, C, N)[2]; w, v = np.linalg.eigh(hu + np.diag(C*N*ps**2))
    M = ps[:, None]*v[:, 1:]; chi = -2*(M/(w[1:] - w[0]))@M.T
    curv = C*ps**2@np.linalg.solve(np.eye(L0) - N*C*chi, ps**2)
    Em, Ec, Eq = EN(a, N-s, u0), En[5], EN(a, N+s, u0)
    assert abs((Eq - 2*Ec + Em)/s**2 - curv) < 1e-6 + 2e-3*abs(curv)
    assert abs((Eq - Em)/(2*s) - w[0]) < 1e-4
    nk, P, e = nonkoop(a)
    assert abs(nk + C*P/2) < 1e-8
    print(f"  {a:.2f} {curv:+.4f} {Ec-(En[0]+En[10])/2:+.5f} {e:+.4f} {P:.4f} {nk:+.5f}")
at = brentq(lambda a: nonkoop(a)[0], 0.03, 0.9, xtol=1e-10)
assert abs(at - 1/eps) < 1e-7
print(f"tuned alpha from E(1)-E(0)=eps0: {at:.6f}")
z = np.zeros(L0); cu = (EN(0, .6, z) - 2*EN(0, .5, z) + EN(0, .4, z))/0.01
assert abs(cu - Cc(0)/L0) < 1e-7
cr = (full_min(L0, a0, 1.)[0] - 2*full_min(L0, a0, .9)[0] + full_min(L0, a0, .8)[0])/0.01
assert cr < -0.05
print(f"uniform, alpha=0: E''={cu:.4f} eV; relaxed lattice, alpha0, N=0.9: E''={cr:.4f} eV")

# threshold from the finite-difference Hessian of the unreduced functional
def softest(a, L):
    h = ring(L); o = np.ones(L); x = np.concatenate([o/np.sqrt(L), S*o/L, g*o/(K*L)])
    H = np.array([(full(x+1e-5*e, h, a, 1., None)[1] - full(x-1e-5*e, h, a, 1., None)[1])/2e-5
                  for e in np.eye(3*L)])
    return np.linalg.eigvalsh((H + H.T)/2)[0]
print("ring: L, Lam_c/eV, alpha_c formula, alpha_c Hessian, LP at alpha_c -/+ 0.002")
for L in (4, 5, 6, 12, 20, 40):
    ah = brentq(softest, 0.0, 1.0, args=(L,), xtol=1e-9)
    assert abs(ah - alphac(L)) < 1e-6
    lo, hi = L*full_min(L, ah-0.002)[1], L*full_min(L, ah+0.002)[1]
    assert hi - 1 > 1e-3
    assert (lo - 1 < 1e-5) if L >= 6 else (lo - 1 > 0.2)
    print(f"  {L} {Lamc(L):.4f} {alphac(L):.5f} {ah:.5f} {lo:.4f} {hi:.4f}")
D1, D2 = 4*t*np.sin(np.pi/L0)**2, 4*t*np.sin(2*np.pi/L0)**2
Bq = D1/32*(7 - 9*D1/(D2 - D1))
on = lambda s: (L0*red_min(h0, -2*Lam(alphac(L0)+s))[1] - 1)/s
slope = 2*on(1e-4) - on(2e-4)
assert abs(slope/(U/(L0*Bq)) - 1) < 1e-3
print(f"L={L0}: Delta1={D1:.5f} eV, Delta2={D2:.5f} eV, B={Bq:.6f} eV")
print(f"L={L0}: d(LP)/dalpha numeric={slope:.3f}, U/(LB)={U/(L0*Bq):.3f}")
Lmin = next(L for L in range(6, 100) if Lamc(L) < Ep)
assert (Lmin-1)*full_min(Lmin-1, a0)[1] - 1 < 1e-5 and Lmin*full_min(Lmin, a0)[1] - 1 > 0.05
print(f"smallest ring with polaron at alpha0: L={Lmin}, Lam_c={Lamc(Lmin):.4f} eV")
ar = a0 + 2*Lamc(L0)/U
assert L0*full_min(L0, ar-0.002, 1., z)[1] - 1 < 1e-5
assert L0*full_min(L0, ar+0.002, 1., z)[1] - 1 > 1e-3
print(f"rigid undistorted lattice self-traps above alpha={ar:.4f} (L={L0})")

# weak-coupling limit on a long ring and strong-coupling limit
for a in (0.10, 0.15):
    lm = Lam(a); k = lm/(2*t); E, P, _ = red_min(ring(300), -2*lm, widths=(8.0,))
    rel = (E + 2*t)/(-lm**2/(12*t)) - 1
    assert abs(rel/(7*k*k/60) - 1) < 0.1 and abs(P/(lm/(6*t)) - 1) < 0.3*k*k
    print(f"L=300 alpha={a:.2f}: E+2t={E+2*t:.6f} eV, continuum={-lm**2/(12*t):.6f} eV, 1/P={1/P:.2f}")
E = red_min(h0, -20.0)[0]
assert abs((E + 10 + t*t/10)/(-t**4/8000) - 1) < 0.05
l1 = Lam(1.0)
print(f"alpha=1: E={red_min(h0, -2*l1)[0]:.5f} eV, series={-l1-t*t/l1-t**4/(8*l1**3):.5f} eV")
print("every check passed")
```

Output:

```
inputs: t=0.5 eV, g=2.0 eV/A, K=5.0 eV/A^2, U=4.0 eV, eps=4.0, L=20
S=3.000 eV, Ep=0.400 eV, alpha0=0.250, alpha_c(inf)=0.050
dimer bias=0.2 eV: n1 bare=0.5981, exact(omega=400 eV)=0.5984, product=0.9751
dimer E+S/2-e0: 0.00364 eV (omega=200 eV), 0.00183 eV (omega=400 eV)
relaxed: alpha, C/eV, Lam/eV, P, 1/P/sites, u_max/A, E-E_uniform/eV
  0.00 +1.00 -0.10 0.0500 20.00 0.0200 +0.00000
  0.10 +0.60 +0.10 0.0500 20.00 0.0200 -0.00000
  0.25 +0.00 +0.40 0.1358 7.36 0.0826 -0.00741
  0.50 -1.00 +0.90 0.6407 1.56 0.3156 -0.14580
  1.00 -3.00 +1.90 0.9288 1.08 0.3854 -0.93776
alpha0: dE/dalpha=-0.27160 eV, -U P/2=-0.27160 eV
alpha0: E+2t=-0.02741 eV, continuum=-0.02667 eV, kappa=0.400
alpha0: E-E_uniform=-0.00741 eV = -0.715 kJ/mol
frozen: alpha, E''(N=0.5)/eV, E(0.5)-chord/eV, eps0(1)/eV, P, nonKoopmans/eV
  0.00 +0.0797 -0.01038 -0.9957 0.0729 -0.03647
  0.10 +0.0595 -0.00750 -1.0212 0.0901 -0.02703
  0.25 +0.0000 -0.00000 -1.0817 0.1358 +0.00000
  0.50 -0.2100 +0.02681 -1.3014 0.2529 +0.12644
  1.00 -3.0971 +0.28557 -3.1622 0.8863 +1.32950
tuned alpha from E(1)-E(0)=eps0: 0.250000
uniform, alpha=0: E''=0.0500 eV; relaxed lattice, alpha0, N=0.9: E''=-0.1607 eV
ring: L, Lam_c/eV, alpha_c formula, alpha_c Hessian, LP at alpha_c -/+ 0.002
  4 1.0000 0.55000 0.55000 2.5567 2.5924
  5 0.8637 0.48186 0.48186 2.5366 2.6284
  6 0.7500 0.42500 0.42500 1.0000 1.0358
  12 0.4019 0.25096 0.25096 1.0000 1.0425
  20 0.2447 0.17236 0.17236 1.0000 1.0659
  40 0.1231 0.11156 0.11156 1.0000 1.1262
L=20: Delta1=0.04894 eV, Delta2=0.19098 eV, B=0.005963 eV
L=20: d(LP)/dalpha numeric=33.539, U/(LB)=33.539
smallest ring with polaron at alpha0: L=13, Lam_c=0.3723 eV
rigid undistorted lattice self-traps above alpha=0.3724 (L=20)
L=300 alpha=0.10: E+2t=-0.001669 eV, continuum=-0.001667 eV, 1/P=29.93
L=300 alpha=0.15: E+2t=-0.006698 eV, continuum=-0.006667 eV, 1/P=14.86
alpha=1: E=-2.03276 eV, series=-2.03272 eV
every check passed
```
